# Quadrature squeezing in the resonance fluorescence of a two-level atom: verification in Python

```python
"""
Quadrature squeezing in the resonance fluorescence of a two-level atom.
Result under test: the smallest normally ordered variance of
    X_theta = (sigma exp(-i theta) + sigma^dagger exp(i theta)) / 2
in the steady state is V(s) = s (s - 1) / (4 (1 + s)^2), with minimum -1/32
at s = 1/3, where s = (Omega^2/2) / (Delta^2 + Gamma^2/4).
sigma: lowering operator; Omega: Rabi frequency; Delta: laser minus atomic
frequency; Gamma: spontaneous emission rate (1 in the tests); gamma: pure
dephasing rate; eta: detection efficiency; S: homodyne noise / shot noise.
Worked example in Gaussian units (cm, g, s, statvolt).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

sigma = np.array([[0, 1], [0, 0]], dtype=complex)   # basis: ground, excited
raising = sigma.conj().T
excited = raising @ sigma
one = np.eye(2)
sigma_z = 2 * excited - one


def hamiltonian(omega, delta):
    return -delta * excited + 0.5 * omega * (sigma + raising)


def dissipator(c):
    n = c.conj().T @ c
    return np.kron(c, c.conj()) - 0.5 * (np.kron(n, one) + np.kron(one, n.T))


def liouvillian(omega, delta=0.0, gamma=0.0):
    h = hamiltonian(omega, delta)
    return (-1j * (np.kron(h, one) - np.kron(one, h.T))
            + dissipator(sigma) + 0.5 * gamma * dissipator(sigma_z))


def stationary(generator):
    """Density matrix annihilated by the generator, with unit trace."""
    a = generator.copy()
    a[0] = [1, 0, 0, 1]
    return np.linalg.solve(a, np.array([1, 0, 0, 0], dtype=complex)).reshape(2, 2)


def mean(operator, rho):
    return np.trace(operator @ rho)


def quadrature(theta):
    return 0.5 * (sigma * np.exp(-1j * theta) + raising * np.exp(1j * theta))


def normal_variance(rho, theta):
    """Normally ordered variance from its definition."""
    second = 0.25 * (2 * mean(raising @ sigma, rho)
                     + np.exp(-2j * theta) * mean(sigma @ sigma, rho)
                     + np.exp(2j * theta) * mean(raising @ raising, rho))
    return (second - mean(quadrature(theta), rho) ** 2).real


def smallest_variance(rho):
    """Lowest eigenvalue of the normally ordered covariance matrix."""
    v0, v90 = normal_variance(rho, 0), normal_variance(rho, np.pi / 2)
    cross = normal_variance(rho, np.pi / 4) - 0.5 * (v0 + v90)
    return np.linalg.eigvalsh([[v0, cross], [cross, v90]])[0]


def rabi(s, delta=0.0):
    return np.sqrt(2 * s * (delta ** 2 + 0.25))


def variance_formula(s):
    return s * (s - 1) / (4 * (1 + s) ** 2)


# Steady state and variance, on and off resonance
for delta in (0.0, 0.7, -2.0):
    for s in (0.01, 0.2, 1 / 3, 0.9, 1.1, 4.0):
        rho = stationary(liouvillian(rabi(s, delta), delta))
        dipole = mean(sigma, rho)
        assert abs(mean(excited, rho) - s / (2 * (1 + s))) < 1e-11
        assert abs(abs(dipole) ** 2 - s / (2 * (1 + s) ** 2)) < 1e-11
        assert abs(smallest_variance(rho) - variance_formula(s)) < 1e-11
        in_phase = normal_variance(rho, np.angle(dipole))
        assert abs(in_phase - smallest_variance(rho)) < 1e-11
        assert (smallest_variance(rho) < 0) == (s < 1)
    best = minimize_scalar(
        lambda s: smallest_variance(stationary(liouvillian(rabi(s, delta), delta))),
        bounds=(0.01, 3), method="bounded", options={"xatol": 1e-8})
    assert abs(best.x - 1 / 3) < 1e-5 and abs(best.fun + 1 / 32) < 1e-11
    if delta == 0.0:
        best_resonant = best

# Weak drive: the variance is -s/4, the incoherent intensity s^2/2
s_weak = 1e-4
rho = stationary(liouvillian(rabi(s_weak)))
incoherent_weak = (mean(excited, rho) - abs(mean(sigma, rho)) ** 2).real
assert abs(smallest_variance(rho) / (-s_weak / 4) - 1) < 1e-3
assert abs(incoherent_weak / (s_weak ** 2 / 2) - 1) < 1e-3

# Lower bound over all two-level states, pure and mixed
state_bound = 1.0
for p in np.linspace(0, 1, 201):
    for purity_factor in np.linspace(0, 1, 11):
        coherence = purity_factor * np.sqrt(p * (1 - p))
        state = np.array([[1 - p, coherence], [coherence, p]], dtype=complex)
        value = smallest_variance(state)
        if value < state_bound:
            state_bound, bound_population = value, p
assert abs(state_bound + 1 / 16) < 1e-12 and abs(bound_population - 0.25) < 1e-12

# Light itself: the atom meets a fresh vacuum time bin in every step
levels = 5
lower_bin = np.diag(np.sqrt(np.arange(1, levels)), 1).astype(complex)


def bin_variance_excess(omega, delta, dt):
    """(quadrature variance of an emitted bin - vacuum variance) / dt."""
    exchange = np.kron(sigma, lower_bin.conj().T)
    exchange = exchange - exchange.conj().T
    u = expm(-1j * dt * np.kron(hamiltonian(omega, delta), np.eye(levels))
             + np.sqrt(dt) * exchange)
    kraus = u.reshape(2, levels, 2, levels)[:, :, :, 0]
    step = sum(np.kron(kraus[:, n], kraus[:, n].conj()) for n in range(levels))
    rho_atom = stationary((step - np.eye(4)) / dt)
    vacuum = np.zeros((levels, levels))
    vacuum[0, 0] = 1
    joint = u @ np.kron(rho_atom, vacuum) @ u.conj().T
    field = np.einsum("anam->nm", joint.reshape(2, levels, 2, levels))
    theta = np.angle(mean(sigma, rho_atom))
    x = 0.5 * (lower_bin * np.exp(-1j * theta)
               + lower_bin.conj().T * np.exp(1j * theta))
    variance = (np.trace(x @ x @ field) - np.trace(x @ field) ** 2).real
    return (variance - 0.25) / dt


def bin_limit(s, delta=0.0, dt=0.002):
    omega = rabi(s, delta)
    return (2 * bin_variance_excess(omega, delta, dt / 2)
            - bin_variance_excess(omega, delta, dt))


for s, delta in ((1 / 3, 0.0), (0.1, 0.0), (2.0, 0.0), (1 / 3, 0.8)):
    assert abs(bin_limit(s, delta) - variance_formula(s)) < 2e-5
bin_best = bin_limit(1 / 3)


# Homodyne noise at zero frequency from the growth rate of the charge variance
def counting_noise(s, eta=1.0, h=2e-3):
    gen = liouvillian(rabi(s))
    theta = np.angle(mean(sigma, stationary(gen)))
    c = np.sqrt(eta) * np.exp(-1j * theta) * sigma
    tilt = np.kron(c, one) + np.kron(one, c.conj())
    growth = [np.linalg.eigvals(gen + k * tilt).real.max() for k in (-h, 0, h)]
    return 1 + (growth[0] - 2 * growth[1] + growth[2]) / h ** 2


def centre_noise(s, eta=1.0):
    return 1 + 4 * eta * s * (2 * s - 1) / (1 + s) ** 3


for s in (0.1, 1 / 3, 0.45, 0.55, 1.5):
    for eta in (1.0, 0.1):
        assert abs(counting_noise(s, eta) - centre_noise(s, eta)) < 2e-5
    assert (counting_noise(s) < 1) == (s < 0.5)
deepest = minimize_scalar(counting_noise, bounds=(0.02, 0.49), method="bounded")
assert abs(deepest.x - (3 - np.sqrt(7)) / 2) < 2e-3


# Whole noise spectrum from the regression theorem, and its integral
def spectrum_excess(frequency, s):
    gen = liouvillian(rabi(s))
    rho_s = stationary(gen)
    theta = np.angle(mean(sigma, rho_s))
    start = np.exp(-1j * theta) * sigma @ rho_s
    start = (start - np.trace(start) * rho_s).reshape(4)
    regular = gen - np.outer(rho_s.reshape(4), [1, 0, 0, 1])
    total = 0.0
    for w in (frequency, -frequency):
        part = np.linalg.solve(regular + 1j * w * np.eye(4), -start)
        total += 0.5 * mean(quadrature(theta), part.reshape(2, 2)).real
    return 8 * total


for s in (0.15, 1 / 3, 1.5):
    assert abs(1 + spectrum_excess(0.0, s) - centre_noise(s)) < 1e-10
    area = quad(spectrum_excess, 0, np.inf, args=(s,), limit=200)[0] / np.pi
    assert abs(area - 4 * variance_formula(s)) < 1e-6
    if s == 1 / 3:
        area_best = area

# Pure dephasing, with gamma2 = Gamma/2 + gamma and s redefined as
# s = Omega^2 gamma2 / (Gamma (Delta^2 + gamma2^2))
for gamma in (0.1, 0.3):
    gamma2 = 0.5 + gamma
    a = 1 / gamma2 - 1
    for delta in (0.0, 0.6):
        def dephased(s):
            omega = np.sqrt(s * (delta ** 2 + gamma2 ** 2) / gamma2)
            return smallest_variance(stationary(liouvillian(omega, delta, gamma)))
        assert abs(dephased(0.7) - 0.7 * (0.7 - a) / (4 * 1.7 ** 2)) < 1e-11
        low = minimize_scalar(dephased, bounds=(1e-3, 2), method="bounded",
                              options={"xatol": 1e-8})
        assert abs(low.x - a / (2 + a)) < 1e-5
        assert abs(low.fun + a ** 2 / (16 * (1 + a))) < 1e-11
    if gamma == 0.1:
        dephased_best = low
for omega in np.geomspace(0.01, 10, 40):
    for gamma in (0.5, 0.8):
        assert smallest_variance(stationary(liouvillian(omega, 0, gamma))) > 0

# Angular window of squeezing at the optimum
rho_best = stationary(liouvillian(rabi(1 / 3)))
theta_best = np.angle(mean(sigma, rho_best))
window = brentq(lambda f: normal_variance(rho_best, theta_best + f), 0, np.pi / 2)
assert abs(np.cos(window) ** 2 - (1 + 1 / 3) / 2) < 1e-10

# Worked example in Gaussian units
hbar = const.hbar * 1e7
light_speed = const.c * 100
charge = const.e * const.c * 10
bohr = const.physical_constants["Bohr radius"][0] * 100
wavelength = 600e-7
distance = 10e-4
efficiency = 0.1
dipole_moment = 2 * charge * bohr
wavenumber = 2 * np.pi / wavelength
omega0 = wavenumber * light_speed
decay = 4 * omega0 ** 3 * dipole_moment ** 2 / (3 * hbar * light_speed ** 3)


def field_amplitude(polar_angle, r):
    return wavenumber ** 2 * dipole_moment * np.sin(polar_angle) / r


# Energy flux through a sphere for unit excited population
flux = quad(lambda t: light_speed / (2 * np.pi) * field_amplitude(t, distance) ** 2
            * 2 * np.pi * distance ** 2 * np.sin(t), 0, np.pi)[0]
assert abs(flux / (hbar * omega0 * decay) - 1) < 1e-9

rabi_best = rabi(1 / 3) * decay
drive = hbar * rabi_best / dipole_moment
intensity = light_speed * drive ** 2 / (8 * np.pi)
amplitude = field_amplitude(np.pi / 2, distance)
v_best = smallest_variance(rho_best)
field_variance = 4 * amplitude ** 2 * v_best
volt_per_metre = const.c * 1e-4
noise_best = counting_noise(1 / 3, efficiency)
population = mean(excited, rho_best).real
coherent = abs(mean(sigma, rho_best)) ** 2

print("Dimensionless results, master equation")
print(f"optimal s: {best_resonant.x:.5f}")
print(f"smallest variance V: {best_resonant.fun:.6f}")
print(f"-1/32: {-1 / 32:.6f}")
print(f"V from emitted time bins: {bin_best:.6f}")
print(f"bound over all two-level states: {state_bound:.6f}")
print(f"population at that bound: {bound_population:.3f}")
print("Table: s, population, |mean dipole|^2, V")
for s in (0.01, 0.1, 1 / 3, 0.5, 1.0, 2.0):
    r = stationary(liouvillian(rabi(s)))
    print(f"{s:.4f} {mean(excited, r).real:.6f} "
          f"{abs(mean(sigma, r)) ** 2:.6f} {smallest_variance(r) + 0.0:.6f}")
print("At s = 1/3 on resonance")
print(f"Omega/Gamma: {rabi(1 / 3):.5f}")
print(f"coherent fraction of intensity: {coherent / population:.4f}")
print(f"normally ordered variance, orthogonal quadrature: "
      f"{normal_variance(rho_best, theta_best + np.pi / 2):.6f}")
print(f"squeezing half-window: {np.degrees(window):.3f} degrees")
print(f"S(0), eta = 1: {counting_noise(1 / 3):.4f}")
print(f"integral of (S-1) dw/2pi, eta = 1: {area_best:.5f} Gamma")
print("Deepest noise reduction at line centre, eta = 1")
print(f"s: {deepest.x:.3f}")
print(f"S(0): {deepest.fun:.4f}")
print("Pure dephasing gamma = 0.1 Gamma")
print(f"optimal s, redefined with dephasing: {dephased_best.x:.4f}")
print(f"smallest V: {dephased_best.fun:.6f}")
print("Model emitter, Gaussian units")
print(f"wavelength: {wavelength * 1e7:.0f} nm")
print(f"dipole moment: {dipole_moment:.4e} statC cm")
print(f"angular frequency: {omega0:.4e} rad/s")
print(f"Gamma: {decay:.4e} 1/s")
print(f"Omega at s = 1/3: {rabi_best:.4e} rad/s")
print(f"drive amplitude: {drive:.4e} statV/cm")
print(f"drive intensity: {intensity:.4e} erg/(s cm^2)")
print(f"excited population: {population:.4f}")
print(f"photon emission rate: {decay * population:.4e} 1/s")
print(f"detector distance: {distance * 1e4:.0f} micrometre")
print(f"source field amplitude: {amplitude:.4e} statV/cm")
print(f"normally ordered field variance: {field_variance:.4e} statV^2/cm^2")
print(f"normally ordered field variance: {field_variance * volt_per_metre ** 2:.4e} V^2/m^2")
print(f"detection efficiency: {efficiency:.2f}")
print(f"S(0) at this efficiency: {noise_best:.5f}")
print(f"S(0) in decibels: {10 * np.log10(noise_best):.4f} dB")
print("all tests passed")
```

Output:

```
Dimensionless results, master equation
optimal s: 0.33333
smallest variance V: -0.031250
-1/32: -0.031250
V from emitted time bins: -0.031250
bound over all two-level states: -0.062500
population at that bound: 0.250
Table: s, population, |mean dipole|^2, V
0.0100 0.004950 0.004901 -0.002426
0.1000 0.045455 0.041322 -0.018595
0.3333 0.125000 0.093750 -0.031250
0.5000 0.166667 0.111111 -0.027778
1.0000 0.250000 0.125000 0.000000
2.0000 0.333333 0.111111 0.055556
At s = 1/3 on resonance
Omega/Gamma: 0.40825
coherent fraction of intensity: 0.7500
normally ordered variance, orthogonal quadrature: 0.062500
squeezing half-window: 35.264 degrees
S(0), eta = 1: 0.8125
integral of (S-1) dw/2pi, eta = 1: -0.12500 Gamma
Deepest noise reduction at line centre, eta = 1
s: 0.177
S(0): 0.7195
Pure dephasing gamma = 0.1 Gamma
optimal s, redefined with dephasing: 0.2500
smallest V: -0.016667
Model emitter, Gaussian units
wavelength: 600 nm
dipole moment: 5.0835e-18 statC cm
angular frequency: 3.1394e+15 rad/s
Gamma: 3.7521e+07 1/s
Omega at s = 1/3: 1.5318e+07 rad/s
drive amplitude: 3.1777e-03 statV/cm
drive intensity: 1.2045e+04 erg/(s cm^2)
excited population: 0.1250
photon emission rate: 4.6901e+06 1/s
detector distance: 10 micrometre
source field amplitude: 5.5747e-05 statV/cm
normally ordered field variance: -3.8846e-10 statV^2/cm^2
normally ordered field variance: -3.4913e-01 V^2/m^2
detection efficiency: 0.10
S(0) at this efficiency: 0.98125
S(0) in decibels: -0.0822 dB
all tests passed
```
